# Thermoelastic displacement noise of a mirror substrate

A laser beam reflects from the flat face of an elastic solid. Temperature fluctuations in the solid make it expand and contract, so the face moves. This guide derives the spectrum of that motion from the heat that an oscillating pressure would dissipate in the same solid. At each **Predict** prompt, cover the lines below it and write down your own next step.

## 1. Premises and conventions

- The substrate fills the half-space $z>0$. It is homogeneous, isotropic and linearly elastic, with Poisson ratio $\nu$, linear expansion coefficient $\alpha$, thermal conductivity $k$ and heat capacity per volume $C$ at constant stress. Its diffusivity is $a=k/C$.
- The mean temperature $T$ is uniform, and $\theta$ is a small departure from it. No heat crosses the face $z=0$.
- Inertia is left out: the stress is in static balance at each instant.
- In the heat equation, the stress is the one set by the load alone. The additional stress caused by $\theta$ is dropped there.
- Fluctuations are classical, and thermoelastic heat flow is the sole source of dissipation.
- The beam reads the intensity-weighted displacement of the face,

$$x=\int g(r)\,u_z(r,0)\,d^2r,\qquad g(r)=\frac{2}{\pi w_0^2}e^{-2r^2/w_0^2},$$

where $w_0$ is the radius at which the intensity has fallen by the factor $1/e^2$.

- The spectrum is one-sided, $\langle x^2\rangle=\int_0^\infty S_x(f)\,df$, and $\omega=2\pi f$. Oscillating quantities are real parts of complex amplitudes times $e^{i\omega t}$.

## 2. From noise to dissipated power

Let a force $F_0\cos\omega t$ act on the coordinate $x$, through the coupling energy $-Fx$. If $Y$ is the ratio of the velocity amplitude to the force amplitude, the classical fluctuation-dissipation theorem reads

$$S_x(f)=\frac{4k_BT}{\omega^2}\,\mathrm{Re}\,Y(\omega).$$

The mean power delivered by the force is $W=\tfrac12F_0^2\,\mathrm{Re}\,Y$. Eliminating $\mathrm{Re}\,Y$ gives

$$S_x(f)=\frac{8k_BT\,W}{\omega^2F_0^2}.\tag{1}$$

**Predict:** which distribution of pressure on the face represents this force?

Since $-Fx=-\int F g\,u_z\,d^2r$, it is the pressure $p(r)=F\,g(r)$, directed into the solid. The task is now to find $W$ for this Gaussian pressure.

## 3. The stress under one Fourier component

Take one component of the pressure, $p\cos(qs)$, where $s$ runs along the face in the direction of the wave vector. Nothing varies in the third direction, so the strain there is zero and the problem is one of plane strain. The stresses follow from an Airy function $\phi$ that satisfies $\nabla^4\phi=0$:

$$\sigma_{zz}=\partial_s^2\phi,\qquad \sigma_{ss}=\partial_z^2\phi,\qquad \sigma_{sz}=-\partial_s\partial_z\phi .$$

A solution that decays with depth is $\phi=(A+Bz)e^{-qz}\cos(qs)$.

**Predict:** which two conditions fix $A$ and $B$?

The normal stress at the face is $\sigma_{zz}=-p\cos(qs)$, so $A=p/q^2$. The shear stress vanishes there, so $B=qA$. Hence

$$\phi=\frac{p}{q^2}(1+qz)e^{-qz}\cos(qs).$$

Differentiation gives

$$\sigma_{zz}=-p(1+qz)e^{-qz}\cos(qs),\qquad \sigma_{ss}=-p(1-qz)e^{-qz}\cos(qs).$$

Zero strain in the third direction requires the stress $\nu(\sigma_{zz}+\sigma_{ss})$ in that direction. The trace of the load stress is therefore

$$\sigma_{kk}=-2(1+\nu)\,p\,e^{-qz}\cos(qs).\tag{2}$$

The terms in $qz$ have cancelled. By linearity and a shift of origin, the same depth factor belongs to each complex component $e^{i\mathbf q\cdot\mathbf r}$.

## 4. The temperature that the stress produces

For a solid described by temperature and stress, a Maxwell relation equates the change of entropy density with stress to the change of strain with temperature. The entropy change per volume is thus $C\theta/T+\alpha\sigma_{kk}$. Fourier's law and the entropy balance, both to first order, give

$$C\,\partial_t\theta+\alpha T\,\partial_t\sigma_{kk}=k\nabla^2\theta .\tag{3}$$

Write the temperature amplitude of a component as $b\,p\,h(z)$, with

$$b=\frac{2(1+\nu)\alpha T}{C}.$$

Inserting (2) into (3) and dividing by $C$ leaves

$$i\omega h-a\,(h''-q^2h)=i\omega e^{-qz},\qquad h'(0)=0.\tag{4}$$

**Predict:** can you guess a particular solution without any calculation?

Try $h=e^{-qz}$. Its second derivative is $q^2h$, so the conduction term vanishes and (4) holds. This is the adiabatic temperature, but its slope at the face is not zero. Add a homogeneous solution $e^{-\gamma z}$ with

$$\gamma^2=q^2+\frac{i\omega}{a},\qquad \mathrm{Re}\,\gamma>0,$$

and choose its factor so that the slope vanishes:

$$h(z)=e^{-qz}-\frac{q}{\gamma}e^{-\gamma z}.\tag{5}$$

## 5. The mean power

The power delivered at the face is $\int p\,\dot u_z\,d^2r$. The load stress balances this pressure, so the theorem of virtual work turns the power into $\int\sigma_{ij}\dot\varepsilon_{ij}\,dV$, where $\sigma_{ij}$ is the load stress and $\varepsilon_{ij}$ the full strain.

The strain has three parts:

1. The elastic response to the load stress. Its contribution is a total time derivative, which averages to zero over a cycle.
2. The elastic response to the additional thermal stress. By the symmetry of the elastic constants, its contribution equals the work of the thermal stress rate on the load strain. The thermal stress balances no external force, so this work is zero by the same theorem.
3. The free expansion $\alpha\theta\delta_{ij}$.

What remains is

$$W=\Big\langle\int\alpha\,\sigma_{kk}\,\partial_t\theta\,dV\Big\rangle .$$

**Predict:** where does the phase shift needed for a nonzero average come from?

The first term of (5) is in phase with the pressure, so its time derivative is a quarter cycle out of phase and does no net work. The second term supplies the phase shift. Let $\tilde p(\mathbf q)=\int p\,e^{-i\mathbf q\cdot\mathbf r}d^2r$. With Parseval's theorem, a factor $\tfrac12$ from the time average, and $2(1+\nu)\alpha=bC/T$,

$$W=\frac{b^2C}{2T}\int\frac{d^2q}{(2\pi)^2}|\tilde p|^2\,\mathrm{Re}\Big[-i\omega\int_0^\infty h\,e^{-qz}dz\Big].$$

The depth integral of the second term gives

$$\mathrm{Re}\Big[-i\omega\int_0^\infty h\,e^{-qz}dz\Big]=\mathrm{Re}\,\frac{i\omega q}{\gamma(\gamma+q)} .$$

Now use $i\omega=a(\gamma-q)(\gamma+q)$. The factor $\gamma+q$ cancels, and the expression becomes

$$a\,q\Big(1-q\,\mathrm{Re}\frac1\gamma\Big).$$

Since $aC=k$,

$$W=\frac{b^2k}{2T}\int\frac{d^2q}{(2\pi)^2}|\tilde p|^2\,q\Big(1-q\,\mathrm{Re}\frac1\gamma\Big).\tag{6}$$

**Check by heat flow.** Multiply (4) by the complex conjugate $h^*$, integrate over depth and take the real part. The boundary term vanishes because $h'(0)=0$, and

$$a\int_0^\infty(|h'|^2+q^2|h|^2)\,dz=\mathrm{Re}\Big[i\omega\int_0^\infty e^{-qz}h^*dz\Big]=\mathrm{Re}\Big[-i\omega\int_0^\infty e^{-qz}h\,dz\Big].$$

The mechanical power (6) therefore equals $\tfrac12\int k|\nabla\theta|^2dV/T$, with $\theta$ the complex amplitude: it is $T$ times the mean rate of entropy production by conduction.

## 6. Summing over the Gaussian

The weight $g$ is a product of two one-dimensional Gaussians. Completing the square in each transform gives $\tilde p=F_0e^{-q^2w_0^2/8}$. With $d^2q=2\pi q\,dq$, (6) becomes

$$W=\frac{b^2kF_0^2}{4\pi T}\int_0^\infty q^2e^{-q^2w_0^2/4}\Big(1-q\,\mathrm{Re}\frac1\gamma\Big)dq.\tag{7}$$

**Predict:** what happens to the bracket when heat diffuses much less than $w_0$ in the time $1/\omega$?

Define the diffusion length $\delta=\sqrt{a/\omega}$ and the ratio $\lambda=\delta/w_0$. From $|\gamma|^4=q^4+\omega^2/a^2$ follows $|1/\gamma|\le\delta$, and $\mathrm{Re}(1/\gamma)$ is positive. The second term in the bracket thus lies between 0 and $q\delta$. The two integrals needed are

$$\int_0^\infty q^2e^{-q^2w_0^2/4}dq=\frac{2\sqrt\pi}{w_0^3},\qquad \int_0^\infty q^3e^{-q^2w_0^2/4}dq=\frac{8}{w_0^4}.$$

Let $\mathcal R$ be the ratio of the full integral in (7) to its value without the second term. Then

$$0<1-\mathcal R\le\frac{4\lambda}{\sqrt\pi}.\tag{8}$$

So $\mathcal R\to1$ as $\lambda\to0$. This is the adiabatic limit $w_0\gg\sqrt{a/(2\pi f)}$, in which

$$W=\frac{b^2kF_0^2}{2\sqrt\pi\,T\,w_0^3}=\frac{2(1+\nu)^2\alpha^2T\,k\,F_0^2}{\sqrt\pi\,C^2w_0^3}.$$

Insert this in (1). The force amplitude cancels:

$$\boxed{S_x(f)=\frac{16\,\alpha^2(1+\nu)^2\,k_BT^2\,k}{\sqrt\pi\,C^2\,w_0^3\,(2\pi f)^2}}\tag{9}$$

**Predict:** by what factor does $S_x$ change when $w_0$ is doubled at fixed frequency?

It falls by a factor of 8. Without the adiabatic limit, but under the other premises, the spectrum is $\mathcal R$ times (9).

## 7. Numerical illustration: a fused silica interferometer mirror

Take an interferometer that reads the position of a wafer stage from a fused silica mirror. The mirror is at 300 K, the beam radius is $w_0=$ 3 mm and the frequency is 100 Hz. The substrate is a model half-space with these assumed parameters:

| Assumed parameter | Value |
|---|---|
| $\alpha$ | 5 × 10⁻⁷ K⁻¹ |
| $\nu$ | 0.2 |
| $k$ | 1.5 W/(m K) |
| $C$ | 1.6 × 10⁶ J/(m³ K) |

First test the limit. The diffusion length is $\delta=$ 38.6 µm, so $\lambda=$ 0.0129. By (8), $1-\mathcal R$ is at most 0.0291. Numerical integration of (7) gives $\mathcal R=$ 0.9794.

Equation (9) then gives $S_x=$ 2.22 × 10⁻⁴⁰ m²/Hz. Its square root, the amplitude spectral density of the model mirror at 100 Hz, is 1.49 × 10⁻²⁰ m/√Hz.